# How much silicon a growing oxide consumes: verification in Python

```python
"""
Result under test: oxidation of flat silicon consumes a silicon thickness
    x_Si = f * x_ox,   f = N_ox / N_Si = 0.44,
where x_ox is the oxide thickness, N_Si the atomic density of silicon and
N_ox the number of silicon atoms per unit volume of oxide.
All silicon stays in the oxide and the covered area is fixed.
Independent road: count atoms in an explicit diamond lattice and give each
one the volume of an SiO2 unit obtained from mass density and molar mass.
Also tested: free linear expansion f**(-1/3), and the first curvature
correction f*(1-f)*t/(2R) for oxide of thickness t on a cylinder of radius R.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq

# Given densities, cm^-3
N_Si = 5.0e22
N_ox = 2.2e22
f = N_ox / N_Si

# Explicit crystal; coordinates are integers in units of a quarter cell edge
a_cm = constants.value("lattice parameter of silicon") * 100.0
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
basis = np.vstack([fcc, fcc + 1])
n_side, n_deep = 4, 30
cells = np.array([[i, j, k] for i in range(n_side)
                  for j in range(n_side) for k in range(n_deep)])
atoms = (4 * cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)

# Remove whole (001) layers, each occupying a slab of a quarter cell edge
layers_removed = 81
atoms_removed = int(np.sum(atoms[:, 2] < layers_removed))
area = (n_side * a_cm) ** 2
depth = layers_removed * a_cm / 4.0
density_counted = atoms_removed / (area * depth)

# Volume of one SiO2 unit from molar mass (g/mol) and mass density (g/cm^3)
molar_mass = 28.085 + 2 * 15.999
oxide_mass_density = 2.2
unit_volume = molar_mass / (oxide_mass_density * constants.N_A)
oxide_thickness = atoms_removed * unit_volume / area
ratio_counted = depth / oxide_thickness
rise_counted = (oxide_thickness - depth) / oxide_thickness

# Tolerances reflect the two-digit rounding of the given densities
assert abs(density_counted / N_Si - 1) < 0.005
assert abs(1 / unit_volume / N_ox - 1) < 0.005
assert abs(ratio_counted - f) < 0.005
assert abs(rise_counted - (1 - f)) < 0.005

# Free, equal expansion of a cube: solve atom conservation for the stretch
stretch = brentq(lambda s: N_ox * s**3 - N_Si, 1.0, 3.0)
assert abs(stretch - f ** (-1 / 3)) < 1e-9


def cylinder_ratio(radius, thickness):
    """Consumed depth over oxide thickness from atom balance on a cylinder."""
    def balance(consumed):
        inner = radius - consumed
        lost = N_Si * np.pi * (radius**2 - inner**2)
        held = N_ox * np.pi * ((inner + thickness)**2 - inner**2)
        return (lost - held) / (N_Si * radius**2)
    return brentq(balance, 0.0, radius, xtol=1e-12) / thickness


# Worked example, lengths in nm
x_ox = 100.0
x_initial = 20.0
R_wide, R_thin = 10000.0, 100.0
x_Si = f * x_ox
areal = N_ox * x_ox * 1e-7
ratio_wide = cylinder_ratio(R_wide, x_ox)
ratio_thin = cylinder_ratio(R_thin, x_ox)
correction = f * (1 - f) * x_ox / (2 * R_wide)

# The neglected terms are of order (t/R)^2 = 1e-4 times a small coefficient
assert abs(ratio_wide - f - correction) < 5e-5
assert ratio_thin - f > 0.05

print(f"Given silicon atomic density: {N_Si:.1e} cm^-3")
print(f"Given silicon atoms in oxide: {N_ox:.1e} cm^-3")
print(f"Consumed silicon / oxide thickness f: {f:.2f}")
print(f"Surface rise / oxide thickness 1-f: {1 - f:.2f}")
print(f"Volume expansion per silicon atom 1/f: {1 / f:.2f}")
print(f"Free linear expansion factor: {stretch:.3f}")
print(f"Old/new thickness if expansion were free: {1 / stretch:.2f}")
print("-- Check by counting atoms in a lattice --")
print(f"Silicon lattice parameter: {a_cm * 1e7:.4f} nm")
print(f"Lateral size of block: {n_side} x {n_side} cells")
print(f"Layers removed: {layers_removed}")
print(f"Atoms removed: {atoms_removed}")
print(f"Depth removed: {depth * 1e7:.3f} nm")
print(f"Counted silicon density: {density_counted:.3e} cm^-3")
print(f"Molar mass of SiO2: {molar_mass:.3f} g/mol")
print(f"Oxide mass density (input): {oxide_mass_density:.1f} g/cm^3")
print(f"Volume of one SiO2 unit: {unit_volume * 1e21:.5f} nm^3")
print(f"SiO2 units per volume: {1 / unit_volume:.3e} cm^-3")
print(f"Oxide thickness formed: {oxide_thickness * 1e7:.3f} nm")
print(f"Counted thickness ratio: {ratio_counted:.4f}")
print("-- Worked example, flat wafer --")
print(f"Oxide thickness: {x_ox:.0f} nm")
print(f"Silicon atoms per area in oxide: {areal:.2e} cm^-2")
print(f"Silicon consumed: {x_Si:.1f} nm")
print(f"Rise of upper surface: {x_ox - x_Si:.1f} nm")
print(f"Initial oxide in second case: {x_initial:.0f} nm")
print(f"Silicon consumed in second case: {f * (x_ox - x_initial):.1f} nm")
print("-- Same oxide thickness on a cylinder --")
print(f"Ratio at initial radius {R_wide:.0f} nm: {ratio_wide:.5f}")
print(f"First-order formula at that radius: {f + correction:.5f}")
print(f"Ratio at initial radius {R_thin:.0f} nm: {ratio_thin:.3f}")
print("OK")
```

It prints:

```
Given silicon atomic density: 5.0e+22 cm^-3
Given silicon atoms in oxide: 2.2e+22 cm^-3
Consumed silicon / oxide thickness f: 0.44
Surface rise / oxide thickness 1-f: 0.56
Volume expansion per silicon atom 1/f: 2.27
Free linear expansion factor: 1.315
Old/new thickness if expansion were free: 0.76
-- Check by counting atoms in a lattice --
Silicon lattice parameter: 0.5431 nm
Lateral size of block: 4 x 4 cells
Layers removed: 81
Atoms removed: 2592
Depth removed: 10.998 nm
Counted silicon density: 4.994e+22 cm^-3
Molar mass of SiO2: 60.083 g/mol
Oxide mass density (input): 2.2 g/cm^3
Volume of one SiO2 unit: 0.04535 nm^3
SiO2 units per volume: 2.205e+22 cm^-3
Oxide thickness formed: 24.908 nm
Counted thickness ratio: 0.4415
-- Worked example, flat wafer --
Oxide thickness: 100 nm
Silicon atoms per area in oxide: 2.20e+17 cm^-2
Silicon consumed: 44.0 nm
Rise of upper surface: 56.0 nm
Initial oxide in second case: 20 nm
Silicon consumed in second case: 35.2 nm
-- Same oxide thickness on a cylinder --
Ratio at initial radius 10000 nm: 0.44123
First-order formula at that radius: 0.44123
Ratio at initial radius 100 nm: 0.572
OK
```
